# Random-field fluctuations with dipolar forces: cubic versus uniaxial

A static random field works against ferroelectric order by making the polarisation differ from place to place. How much damage it does depends on how many soft modes the dipolar forces leave. The derivation below compares a cubic crystal, where the polarisation may point anywhere, with a uniaxial one, where it lies along a single axis.

## 1. Premises and conventions

SI units are used, and the model is taken at zero temperature.

1. The polarisation $\mathbf P(\mathbf r)$ fills a volume $V$ and is expanded as $\mathbf P(\mathbf r)=V^{-1/2}\sum_{\mathbf q}\mathbf P_{\mathbf q}e^{i\mathbf q\cdot\mathbf r}$, with wavevectors inside a sphere $q<\Lambda$.
2. Non-uniform polarisation costs the gradient energy $\frac12 g q^2|\mathbf P_{\mathbf q}|^2$ per mode, with $g>0$. This term is taken as isotropic.
3. The modes feel a Gaussian random field $\mathbf h$ with zero mean and no spatial correlation: $\langle h_{i,\mathbf q}h^*_{j,\mathbf q}\rangle=\Delta^2\delta_{ij}$, with $\Delta>0$. Different wavevectors are independent, apart from the reality condition $\mathbf h_{-\mathbf q}=\mathbf h^*_{\mathbf q}$.
4. The spherical constraint fixes the mean square polarisation: $V^{-1}\int P^2\,d^3r=P_0^2$.
5. The electrodes are held at a fixed voltage, which applies a uniform field $E$. Order means that the uniform polarisation $M$ stays non-zero when first $V\to\infty$ and then $E\to0$.

## 2. The dipolar energy

Let the background have relative permittivity $\varepsilon_b$, and let there be no free charge inside the crystal. For $\mathbf q\neq0$ the internal field obeys

$$\mathbf q\cdot(\varepsilon_0\varepsilon_b\mathbf E_{\mathbf q}+\mathbf P_{\mathbf q})=0,\qquad \mathbf q\times\mathbf E_{\mathbf q}=0 .$$

The second equation makes $\mathbf E_{\mathbf q}$ parallel to $\mathbf q$. The first then gives

$$\mathbf E_{\mathbf q}=-\frac{\mathbf q\,(\mathbf q\cdot\mathbf P_{\mathbf q})}{\varepsilon_0\varepsilon_b q^2}.$$

The energy of the bound charge is $\frac12\varepsilon_0\varepsilon_b|\mathbf E_{\mathbf q}|^2$, so each mode costs

$$\frac b2\,\frac{|\mathbf q\cdot\mathbf P_{\mathbf q}|^2}{q^2},\qquad b=\frac1{\varepsilon_0\varepsilon_b}.$$

The cost depends on the direction of $\mathbf q$ and not on its length. It vanishes when $\mathbf P_{\mathbf q}$ is perpendicular to $\mathbf q$. The uniform mode has no such cost, because the electrodes fix the mean field.

## 3. From the constraint to a sum rule

Write the energy as $U=\frac12 P\cdot KP-h\cdot P$, where $K$ collects the gradient and dipolar terms and $h$ includes $E$. A Lagrange multiplier $r$ for the constraint gives the stationarity condition

$$(K+r)P=h .$$

For any other state $P'$ with the same mean square,

$$U(P')-U(P)=\tfrac12(P'-P)\cdot(K+r)(P'-P).$$

This follows by inserting $h=(K+r)P$ and using $P'\cdot P'=P\cdot P$. Since $K$ has no negative eigenvalue, a solution with $r>0$ is the global minimum.

The response is therefore $P_{\mathbf q}=G(\mathbf q)h_{\mathbf q}$ with $G=(K+r)^{-1}$. The uniform part obeys $rM=E$, since the spatial mean of the random field vanishes as $V\to\infty$. In that limit the volume average of the remaining part equals its disorder average, and the constraint becomes

$$M^2+\Delta^2 I(r)=P_0^2,\qquad I(r)=\int_{q<\Lambda}\frac{d^3q}{(2\pi)^3}\,\mathrm{tr}\,G^2(\mathbf q).$$

With $M=E/r$, the left side falls continuously from infinity to zero as $r$ grows from zero to infinity. Hence there is exactly one solution $r>0$ for each $E>0$.

This gives the test for order. **If $I(r)$ diverges as $r\to0$, the sum rule keeps $r$ above a positive bound, and $M=E/r$ vanishes with $E$.** The random part of the mean square is $\langle P^2\rangle=\Delta^2I(r)$. Below, $\kappa=\sqrt{r/g}$, and $\xi=1/\kappa$ is the correlation length.

## 4. Cubic crystal: two soft transverse modes

All three components of $\mathbf P$ are free, so

$$(G^{-1})_{ij}=(r+gq^2)\delta_{ij}+b\,\frac{q_iq_j}{q^2}.$$

Two eigenvectors are perpendicular to $\mathbf q$, with eigenvalue $r+gq^2$. The third is parallel to $\mathbf q$, with eigenvalue $r+b+gq^2$. Thus

$$\mathrm{tr}\,G^2=\frac{2}{(r+gq^2)^2}+\frac1{(r+b+gq^2)^2}.$$

The angular integral gives $4\pi$, and the radial integral is

$$J(\kappa)=\int_0^\Lambda\frac{q^2\,dq}{(\kappa^2+q^2)^2}
=\frac{1}{2\kappa}\arctan\frac\Lambda\kappa-\frac{\Lambda}{2(\Lambda^2+\kappa^2)} .$$

Differentiating the right side with respect to $\Lambda$ recovers the integrand, and both sides vanish at $\Lambda=0$. Therefore

$$\langle P^2\rangle_{\rm cub}=\frac{\Delta^2}{2\pi^2g^2}\left[2J(\kappa)+J\!\left(\sqrt{\kappa^2+b/g}\right)\right].$$

As $\kappa\to0$, $J(\kappa)$ approaches $\pi/(4\kappa)$ plus a bounded term. The longitudinal term stays finite because $b>0$. The leading behaviour is

$$\boxed{\langle P^2\rangle_{\rm cub}\simeq\frac{2\Delta^2}{8\pi g^2\kappa}}$$

The integral diverges, so the cubic spherical model has no order in three dimensions for any $\Delta>0$. With $b=0$ the factor 2 would be 3. Dipolar forces thus remove one of three soft modes but leave the power of $\kappa$ unchanged.

Setting $\langle P^2\rangle=P_0^2$ gives the leading law for the correlation length at $E\to0$:

$$\xi_{\rm cub}\simeq\frac{4\pi g^2P_0^2}{\Delta^2}.$$

## 5. Uniaxial crystal: a soft plane of wavevectors

Now only $P_z$ is free. With $\mu=q_z/q$,

$$\frac1G=r+gq^2+b\mu^2 .$$

Only wavevectors near the plane $\mu=0$ are soft. Set $s=r+gq^2$. The angular integral is first extended to all $\mu$, and the added tail is then subtracted:

$$\int_{-1}^{1}\frac{d\mu}{(s+b\mu^2)^2}
=\frac{\pi}{2\sqrt b\,s^{3/2}}-2\int_1^\infty\frac{d\mu}{(s+b\mu^2)^2}.$$

The first term follows from $\mu=u\sqrt{s/b}$ and $\int_{-\infty}^{\infty}du/(1+u^2)^2=\pi/2$. In the tail, $\mu=1/t$ gives

$$2\int_1^\infty\frac{d\mu}{(s+b\mu^2)^2}=2\int_0^1\frac{t^2\,dt}{(b+st^2)^2},$$

which is at most $2/(3b^2)$ and so stays bounded as $s\to0$.

The measure is $d^3q/(2\pi)^3\to q^2\,dq\,d\mu/(4\pi^2)$. The first term therefore contributes

$$A\int_0^\Lambda\frac{q^2\,dq}{(\kappa^2+q^2)^{3/2}}
=A\left[\operatorname{arsinh}\frac\Lambda\kappa-\frac{\Lambda}{\sqrt{\Lambda^2+\kappa^2}}\right],\qquad
A=\frac{\Delta^2}{8\pi\sqrt b\,g^{3/2}}.$$

Again the derivative with respect to $\Lambda$ confirms the integral. As $\kappa\to0$ the bracket tends to $\ln(2\Lambda/\kappa)-1$.

The tail tends to a constant, written $\rho A$. With $x=q/\Lambda$ and $B=b/(g\Lambda^2)$,

$$\rho=\frac{4\sqrt B}{\pi}\int_0^1\!\!\int_0^1\frac{x^2t^2}{(B+x^2t^2)^2}\,dx\,dt .$$

The result is

$$\boxed{\langle P^2\rangle_{\rm uni}\simeq\frac{\Delta^2}{8\pi\sqrt b\,g^{3/2}}\left[\ln\frac{2\Lambda}{\kappa}-1-\rho\right]}$$

with corrections that vanish as $\kappa\to0$. The divergence is now logarithmic. It still rules out order in the three-dimensional spherical model, but the correlation length becomes exponential in $1/\Delta^2$:

$$\xi_{\rm uni}\simeq\frac{1}{2\Lambda}\exp\left(1+\rho+\frac{P_0^2}{A}\right).$$

Inserting $A$ and the leading cubic law shows that $P_0^2/A=2\,\xi_{\rm cub}\sqrt{b/g}$, for equal $g$, $b$, $\Delta$ and $P_0$. The uniaxial length thus grows exponentially with the cubic one.

## 6. Why $d$ acts as $d+1$

Continue both models to $d\ge3$ dimensions, keeping the forms of $G^{-1}$ and, in the cubic case, $d$ polarisation components. Consider the integral of $\mathrm{tr}\,G^n$ at small $q$ and $r=0$.

**Cubic.** The $d-1$ transverse modes give the radial integrand $q^{d-1}q^{-2n}$. It converges at $q=0$ if and only if $d>2n$.

**Uniaxial.** The angular weight is $(1-\mu^2)^{(d-3)/2}$, which is at most 1 and equals 1 at $\mu=0$. The substitution $\mu=u\sqrt{s/b}$ shows that, as $s\to0$,

$$\int_{-1}^{1}\frac{(1-\mu^2)^{(d-3)/2}}{(s+b\mu^2)^n}\,d\mu\simeq\frac{s^{1/2-n}}{\sqrt b}\int_{-\infty}^{\infty}\frac{du}{(1+u^2)^n}.$$

The factor $s^{1/2}$ is the width of the soft window in $\mu$. At $r=0$ it supplies one extra power of $q$, so the radial integrand is proportional to $q^{d}q^{-2n}$. It converges if and only if $d+1>2n$.

**Order ($n=2$).** $I(0)$ is finite for $d>4$ in the cubic case and for $d>3$ in the uniaxial case. Order then exists for $\Delta<\Delta_c$, where $\Delta_c^2=P_0^2/I(0)$: as $E\to0$ the sum rule leaves $M^2=P_0^2-\Delta^2I(0)>0$.

**Mean-field behaviour ($n=3$).** For $\Delta>\Delta_c$ and $E\to0$, $M=0$ and $I(r)=P_0^2/\Delta^2$. Since $dG/dr=-G^2$,

$$P_0^2\left(\frac1{\Delta_c^2}-\frac1{\Delta^2}\right)=I(0)-I(r)=2\int_0^r K_3(r')\,dr',\qquad K_3=\int\frac{d^dq}{(2\pi)^d}\,\mathrm{tr}\,G^3 .$$

If $K_3(0)$ is finite, $r$ vanishes linearly with $\Delta^2-\Delta_c^2$, which is the mean-field law. If $K_3(0)$ diverges, $r$ vanishes faster than linearly. The upper critical dimension is the boundary between these cases.

| | Cubic | Uniaxial |
|---|---|---|
| Order in the spherical model requires | $d>4$ | $d>3$ |
| Upper critical dimension | 6 | 5 |
| $\langle P^2\rangle$ in $d=3$ | $\propto1/\kappa$ | $\propto\ln(1/\kappa)$ |

## 7. Numerical illustration: a model of bulk PbZn$_{1/3}$Nb$_{2/3}$O$_3$

The model crystal has Zn and Nb in the ratio 1:2, placed at random on one sublattice, and represents this disorder by the random field of Section 1. All parameters are assumed, so the results belong to the model:

- cubic cell edge $a$ = 0.4 nm;
- fixed root-mean-square polarisation $P_0$ = 0.2 C/m²;
- gradient coefficient $g$ = 5 × 10⁻¹⁰ V m³/C;
- background permittivity $\varepsilon_b$ = 10;
- root-mean-square random field, per component and averaged over one cell, $E_c$ = 1 V/nm.

Averaging an uncorrelated field over a cell divides its variance by the cell volume, so $\Delta^2=E_c^2a^3$. One wavevector per cell requires $\Lambda^3/(6\pi^2)=1/a^3$, which gives $\Lambda$ = 9.74 nm⁻¹. The dipolar coefficient is $b$ = 1.13 × 10¹⁰ V m/C.

**Cubic model.** The leading law gives $\xi_{\rm cub}$ = 1.96 nm. Solving the full condition of Section 4, with the cutoff and the longitudinal mode included, gives 2.05 nm.

**Uniaxial comparison.** Keep every parameter but confine the polarisation to $z$. Then $B$ = 0.238, $\rho$ = 0.310 and $P_0^2/A$ = 18.7. The law of Section 5 gives $\xi_{\rm uni}$ = 24.2 mm.

With the same random field and the same mean square polarisation, the uniaxial correlation length is longer than the full cubic one by a factor of 1.2 × 10⁷. Neither model is ordered as $V\to\infty$, but the cubic one loses its correlation over 5.1 cell edges, whereas the uniaxial one keeps it over 6.1 × 10⁷.